# Coherent Strain in a Competing Phase and Dilute Impurity Solubility

## A case that can be seen through

Let an impurity I replace atom B in a crystal BX. When too much I is supplied, a compound IX appears, and this compound limits how much I the host can hold. Move one I atom, together with one X atom, out of IX and into the host. Let the cost be $D_0$, leaving aside the entropy of choosing a site. If a fraction $x$ of the B sites is occupied by I and $x\ll1$, the site entropy contributes $kT\ln x$ to the free energy of adding one more impurity. Equilibrium requires $D_0+kT\ln x=0$, so $x=e^{-D_0/kT}$.

Now suppose that IX can exist only as a thin layer locked to the lattice of a thick substrate. Each formula unit of the layer then carries a strain free energy $w$. This energy is released when the unit is dissolved, so the cost falls to $D_0-w$ and the solubility rises by $e^{w/kT}$.

The size of $w$ is plain if the layer has elastic constant $C_{12}=0$. Its three cube axes then deform independently. The two in-plane axes are strained by $f$ and each stores $\tfrac12C_{11}f^2$ per volume, while the free normal axis stores nothing. With volume $v$ per impurity atom, $w=C_{11}f^2v$.

The strain does not stabilize the dissolved impurity. It makes the competing phase less stable, and the gain lasts only while the unstrained phase is kept from forming.

## Assumptions and theorem

Chemical potentials $\mu$ are referred to the elements. The free energies per formula unit of BX and of the relaxed phase I$_p$X$_q$ are $g_h$ and $g_p$. The substitution free energy $e_s$ is the change when one B atom of the host goes to elemental B and an I atom from elemental I takes its place, without the configurational entropy. The assumptions are:

1. Temperature $T$ and $\mu_X$ are the same in the two situations compared.
2. The coherent phase has an additional strain free energy $W$ per formula unit. The substrate is thick enough that $W$ does not depend on the amount of phase. Interface energy is left out until the last lemma.
3. The relaxed phase, and any other phase with a lower ceiling on $\mu_I$ than the coherent one, does not form.
4. The host is unstrained, and dissolved impurities are neutral and do not interact.

**Theorem.** Under these assumptions the ceiling on $\mu_I$ rises by $w=W/p$, and the site fractions of I in equilibrium with the coherent and with the relaxed phase obey
$$\frac{x_{\rm coh}}{x_{\rm rel}}=e^{w/kT},\qquad x_{\rm coh}\ll1 .$$
For a cubic phase on a (001) substrate, in linear elasticity,
$$w=Mf^2v,\qquad M=C_{11}+C_{12}-\frac{2C_{12}^2}{C_{11}},\qquad f=\frac{a_s-a_p}{a_p}.$$
Here $a_s$ and $a_p$ are the lattice constants of the substrate and the relaxed phase, and $v$ is the relaxed volume per impurity atom.

## Lemma 1: the ceiling

**Claim.** At fixed $\mu_X$, coherent strain raises the ceiling on $\mu_I$ by $W/p$.

**Proof.** The phase grows from the reservoirs if its free energy is below that of its separated atoms. It does not grow as long as
$$p\mu_I+q\mu_X\le g_p+W .$$
Solving for $\mu_I$ gives
$$\mu_I^{\max}=\frac{g_p+W-q\mu_X}{p}. \tag{1}$$
Setting $W=0$ gives the relaxed ceiling, and the difference is $W/p$. $\square$

The division by $p$ matters: the strain energy counts per impurity atom, not per formula unit.

Every phase that can form sets a ceiling of this kind, and the lowest one holds. If the relaxed phase can form, it has the lower ceiling and the gain is zero. If the next competitor, for instance elemental I with $\mu_I\le0$, lies closer above the relaxed ceiling than $W/p$, the rise stops there.

At the coherent ceiling, the relaxed phase is supersaturated by $w$ per impurity atom. The enhanced solubility is therefore a constrained, metastable limit.

## Lemma 2: the dissolved fraction

**Claim.** For non-interacting impurities, $x=e^{-D/kT}$ with
$$D=e_s-\mu_I^{\max}+g_h-\mu_X. \tag{2}$$

**Proof.** Take $N_B$ atoms of B, all in the host, and $N_I$ atoms of I, of which $n$ are dissolved. Atoms of X are exchanged with a reservoir. The host has $N_B+n$ sites of the B type, since each dissolved I atom brings its own site and one X atom. The phase has $(N_I-n)/p$ formula units. Subtracting $\mu_X$ for every X atom present gives the free energy
$$\begin{aligned}\Phi(n)={}&(N_B+n)(g_h-\mu_X)+ne_s\\&+\frac{N_I-n}{p}(g_p+W-q\mu_X)-kT\ln\binom{N_B+n}{n}.\end{aligned}$$
By (1), the factor multiplying $N_I-n$ is $\mu_I^{\max}$. Dissolving one more atom changes the first three terms by
$$g_h-\mu_X+e_s-\mu_I^{\max}=D .$$
The number of arrangements changes by the factor
$$\binom{N_B+n+1}{n+1}\bigg/\binom{N_B+n}{n}=\frac{N_B+n+1}{n+1}\simeq\frac{N_B+n}{n}=\frac1x ,$$
where the approximation holds for large $n$. Hence $\Phi(n+1)-\Phi(n)=D+kT\ln x$. At the minimum this vanishes, so $x=e^{-D/kT}$. $\square$

An open system seems at first to give a different law. There the number of sites is fixed, and the odds of finding I rather than B on a site are
$$\frac{x}{1-x}=e^{-(e_s-\mu_I+\mu_B)/kT}.$$
The two agree once $\mu_B$ is taken for the alloy rather than for pure BX. Adding one B atom at fixed $n$ multiplies the number of arrangements by $(N_B+n+1)/(N_B+1)\simeq1/(1-x)$, so
$$\mu_B=g_h-\mu_X+kT\ln(1-x).$$
Inserting this gives $x/(1-x)=e^{-D/kT}/(1-x)$, which is again $x=e^{-D/kT}$.

**Proof of the first part of the theorem.** By Lemma 1, strain raises $\mu_I^{\max}$ by $w$. In (2) everything else is held fixed, so $D_{\rm coh}=D_{\rm rel}-w$. Dividing the two fractions gives $e^{w/kT}$. $\square$

**Remark on the X supply.** Inserting (1) into (2) gives
$$D=e_s+g_h-\frac{g_p+W}{p}+\left(\frac qp-1\right)\mu_X .$$
For $p=q$ the supply of X drops out of the solubility, although it moves the ceiling itself. For $q>p$, a richer supply of X lowers the solubility. The enhancement at fixed $\mu_X$ is $e^{w/kT}$ in either case.

**Remark on failure.** The result needs $D_{\rm rel}-w$ to remain several $kT$ above zero. As $w$ approaches $D_{\rm rel}$, the predicted $x$ approaches one. The impurities then interact, and a dilute solubility is no longer the right description. If the host itself is strained, $e_s$ and $g_h$ change as well, and $D$ must be evaluated with the strained values. The result also changes if the impurity is an ionized dopant that sets the Fermi level. For a singly ionized donor in a nondegenerate host, the product of $x$ and the electron density rises by $e^{w/kT}$. Well above the intrinsic density the electron density is proportional to $x$, so $x$ rises only by $e^{w/2kT}$. Gd on the Ga site, the example below, is nominally isovalent and is treated as neutral.

## Lemma 3: the strain energy

**Claim.** For a cubic layer on (001), the strain energy density is $Mf^2$ with the $M$ of the theorem.

**Proof.** Coherence fixes both in-plane strains at $f$. The surface is free, so the normal strain $e$ takes the value of least energy. There is no shear, and the cubic elastic energy density is
$$u=\tfrac12C_{11}(2f^2+e^2)+C_{12}(f^2+2fe).$$
Setting $\partial u/\partial e=C_{11}e+2C_{12}f=0$ gives $e=-2C_{12}f/C_{11}$. The two terms that contain $e$ become
$$\tfrac12C_{11}e^2=\frac{2C_{12}^2}{C_{11}}f^2,\qquad 2C_{12}fe=-\frac{4C_{12}^2}{C_{11}}f^2 .$$
Their sum is $-2C_{12}^2f^2/C_{11}$. Adding the remaining $(C_{11}+C_{12})f^2$ gives $u=Mf^2$. Multiplication by $v$ gives $w$, which completes the theorem. $\square$

The elastic constants are isothermal ones at the growth temperature, because $w$ is a free energy. The sign of the misfit does not matter at this order.

**A second orientation.** For a layer with normal $\mathbf n$ along [111], the strain tensor is $f\,\mathbf 1+(e-f)\,\mathbf n\mathbf n$. Each component of $\mathbf n\mathbf n$ along the cube axes is $1/3$ in size. With $g=(e-f)/3$, the diagonal strains are $f+g$, the off-diagonal ones are $g$, and the engineering shears are $2g$. Therefore
$$u=A(f+g)^2+Bg^2,\qquad A=\tfrac32(C_{11}+2C_{12}),\quad B=6C_{44}.$$
The minimum lies at $g=-Af/(A+B)$, where $f+g=Bf/(A+B)$, so
$$u=\frac{AB^2+BA^2}{(A+B)^2}f^2=\frac{AB}{A+B}f^2,$$
$$M_{111}=\frac{AB}{A+B}=\frac{6C_{44}(C_{11}+2C_{12})}{C_{11}+2C_{12}+4C_{44}} .$$
A phase with small $C_{44}$ is soft in this orientation, and its coherent layer then gives less enhancement.

## Lemma 4: how the gain is lost with thickness

Misfit dislocations let a layer recover its own lattice constant. Let them remove a misfit $d$, with $0\le d\le|f|$, and let $G$ be the energy per area of the network that removes all of it. Take the cost as proportional to the number of dislocations, hence to $d$. This model neglects their interaction and the dependence of their energy on thickness. Areas and the thickness $h$ are those of the relaxed phase.

**Claim.** With the dislocation content in equilibrium, the layer is fully coherent up to
$$h_c=\frac{G}{2Mf^2}.$$
For $h>h_c$ and $s=h_c/h$, the ceiling gain is $ws(2-s)$ for a layer that spreads sideways at fixed thickness, and $ws^2$ for a layer that thickens.

**Proof.** The energy per area is
$$E(d)=M(|f|-d)^2h+\frac{Gd}{|f|},\qquad \frac{dE}{dd}=-2M(|f|-d)h+\frac{G}{|f|}.$$
$E$ is convex in $d$. If its slope at $d=0$ is positive or zero, the minimum is at $d=0$. This is the condition $h\le h_c$.

For a thicker layer the slope vanishes at $|f|-d=G/(2M|f|h)=|f|s$. Since $G=2Mf^2sh$,
$$E_{\min}=Mf^2h\left[s^2+2s(1-s)\right]=Mf^2h\,s(2-s).$$
A unit area contains $h/v$ impurity atoms. Spreading at fixed $h$ costs the average energy per atom, $E_{\min}v/h=ws(2-s)$.

Thickening costs the marginal energy. Writing $E_{\min}=Mf^2(2h_c-h_c^2/h)$, one finds
$$v\frac{dE_{\min}}{dh}=Mf^2v\,\frac{h_c^2}{h^2}=ws^2. \qquad\square$$

Both gains equal $w$ at $h_c$ and vanish for a thick layer, which restores the relaxed bulk limit. They differ because a spreading layer must build new dislocated interface, while a thickening layer already has it.

**Interface energy.** Let $c$ be the net energy per area of making the coherent interface, including any change of surface energy. A layer spreading at thickness $h$ pays an additional $cv/h$ per impurity atom. This raises the ceiling if $c>0$ and lowers it if the phase wets the substrate, $c<0$. It is separate from the strain energy and does not enter when a layer thickens over a fixed area.

## Worked example: gadolinium in gallium arsenide

Take Gd on the Ga site of GaAs at 800 K, limited by rocksalt GdAs, so that $p=q=1$. The parameters are rough, round values: $a_s=0.565$ nm, $a_p=0.586$ nm, $C_{11}=200$ GPa and $C_{12}=C_{44}=25$ GPa. The energies $g_h=-0.80$ eV, $g_p=-3.20$ eV and $e_s=-1.65$ eV are model inputs, held fixed with temperature.

**Strain energy.** The misfit is
$$f=\frac{0.565-0.586}{0.586}=-3.58\%,$$
an in-plane compression. The layer expands along its normal by 0.90%. The modulus is
$$M=200+25-\frac{2\times25^2}{200}=218.75\ \text{GPa},$$
which gives $Mf^2=0.281$ GPa. A rocksalt cell holds four Gd atoms, so $v=a_p^3/4=0.0503$ nm³. Since 1 GPa nm³ is $10^{-18}$ J, or 6.242 eV,
$$w=0.281\times0.0503\times6.242\ \text{eV}=0.088\ \text{eV}.$$

**Ceilings.** Under As-rich conditions, $\mu_{\rm As}=0$, the ceiling on $\mu_{\rm Gd}$ rises from $-3.20$ to $-3.11$ eV. Under Ga-rich conditions, $\mu_{\rm As}=-0.80$ eV, it rises from $-2.40$ to $-2.31$ eV. Both coherent values lie far below the metal limit at zero. Under Ga-rich conditions, compounds of Gd and Ga may set a lower limit than the metal does. They are assumed absent here, as assumption 3 requires, and should be checked in a real calculation.

**Solubility.** For the relaxed phase,
$$D_{\rm rel}=-1.65-0.80+3.20=0.75\ \text{eV},$$
and for the coherent phase $D_{\rm coh}=0.662$ eV. With $kT=0.0689$ eV the enhancement is $e^{0.0882/0.0689}=3.6$. The site fraction rises from $1.9\times10^{-5}$ to $6.8\times10^{-5}$. With $2.2\times10^{22}$ Ga sites per cm³, the concentration rises from $4.2\times10^{17}$ to $1.5\times10^{18}$ cm⁻³.

The counting was tested by summing over all values of $n$ for $N_B=2\times10^7$, $N_I=2\times10^4$ and $\mu_{\rm As}=-0.3$ eV. The sums give $1.885\times10^{-5}$ and $6.775\times10^{-5}$, in agreement with the formula. The same sum for a model 2:3 phase, with $g_p=-6.80$ eV, $W=0.10$ eV and $\mu_X=-0.40$ eV, gives an enhancement of 2.065. This is $e^{0.05\,\text{eV}/kT}$ and confirms the division by $p=2$.

**Temperature.** At 700 K the enhancement is 4.3, and at 900 K it is 3.1. The coherent solubility nevertheless grows from $3.8\times10^{17}$ to $4.4\times10^{18}$ cm⁻³, because $D_{\rm coh}$ is still positive. Cooling increases the ratio but reduces the amount dissolved.

## What the model neglects

Each estimate below changes one thing and holds the rest of the example fixed.

**Anharmonicity.** A rocksalt crystal with Morse bonds between first and second neighbours was given the elastic constants of the example. Its coherent energy was then minimized at the full misfit. With a Morse exponent $\alpha$ and bond length $r_0$ such that $\alpha r_0=4$, it gives $w=0.101$ eV and an enhancement of 4.3. For $\alpha r_0=3$ and 5 the enhancement is 4.1 and 4.5.

The direction follows from the bond energy. For stiffness $k_b$ and extension $\delta$ it is $\tfrac12k_b\delta^2(1-\alpha\delta)$ to third order. A compressed in-plane first-neighbour bond has $\delta=fr_0<0$, so its energy is higher by the fraction $\alpha r_0|f|$. This is 14% for $\alpha r_0=4$, the same size as the computed rise in $w$. The crystal is a model for sizing the effect, not a first-principles calculation of GdAs.

**Orientation.** On (111) the modulus is 107 GPa, the harmonic $w$ is 0.043 eV, and the enhancement is 1.9. This is the largest reduction among the changes that keep the layer coherent.

**Temperature of use.** If GdAs expands by a rough $2\times10^{-6}$ K⁻¹ more than GaAs over 500 K, the misfit becomes $-3.68\%$ and the enhancement 3.9. A 10% softening of the elastic constants, taken alone at the original misfit, lowers the enhancement from 3.6 to 3.2.

**Interface.** A rough $c=0.10$ J/m² and $h=1.2$ nm add 0.026 eV to the ceiling for a spreading layer, a further factor of 1.5. This contribution should not be counted as strain energy.

**Interaction.** Each Ga site has 12 nearest sites of its own kind. In mean field, a pair energy of magnitude 0.10 eV shifts the dissolution energy by $12\times0.10\,x_{\rm coh}$ eV. Relative to $kT$ this is $1.2\times10^{-3}$. Since the pair energy $V$ exceeds $kT$ in magnitude, mean field gives only the order of magnitude. Counting nearest pairs gives the relative change $12x_{\rm coh}(e^{-V/kT}-1)$, a rise of 0.27% for attraction and a fall of 0.06% for repulsion. Both are negligible here.

**Partial relaxation.** With a rough $G=0.80$ J/m², the critical thickness is
$$h_c=\frac{0.80}{2\times0.281}\ \text{nm}=1.4\ \text{nm},$$
since 1 GPa nm is 1 J/m². This $G$ is on the high side. A standard dislocation estimate, with a Burgers vector of 0.4 nm and a shear modulus of 25 to 50 GPa, gives roughly 0.1 to 0.7 J/m², the lower values for pure edge and the higher for 60° dislocations. The equilibrium $h_c$ would then be about 1 nm or less, only a few atomic layers, where continuum elasticity is itself uncertain. The numbers below illustrate the formulas for $G=0.80$ J/m². At 3 nm, $s=0.475$. A spreading layer then retains 0.064 eV and an enhancement of 2.5, while a thickening layer retains 0.020 eV and a factor of 1.3. At 10 nm the factors are 1.4 and 1.03. These values hold $G$ fixed, although the energy of a dislocation grows slowly with thickness. If $G$ is taken proportional to $1+\ln(h/b)$ with $b=0.4$ nm, and equal to 0.80 J/m² at 1.4 nm, the factors become 3.0 and 2.0 at 3 nm, and 1.8 and 1.2 at 10 nm. The fixed-$G$ numbers therefore understate what a thicker layer retains, most of all for a thickening layer.

**The real case.** The lattice constants and stiffnesses are meant to be typical in size for a rare-earth monoarsenide on GaAs. The dissolution energy was set to place the solubility in the dilute range, and it is the least certain input. An error in it changes both concentrations by the same factor and leaves their ratio alone.

The assumption most exposed in a real film is that relaxed GdAs stays absent. If relaxed bulk GdAs nucleates and equilibrium is reached, the enhancement falls from 3.6 to 1. Using the coherent limit for growth therefore requires layers thinner than about $h_c$ (or islands that thin and much wider than they are thick, since narrow islands relax elastically at their edges), no relaxed nuclei, no coherent precipitates of lower strain energy, and enough surface motion for the host to equilibrate with the coherent phase. If that last condition fails, incorporation is set by kinetics and neither solubility applies. Precipitates matter because a particle inside the host can stay coherent and still store less energy than the (001) layer. With interface energy left out, a sphere of bulk modulus $K=(C_{11}+2C_{12})/3$ in an isotropic host of shear modulus $\mu_h$ has $M$ replaced by $18K\mu_h/(3K+4\mu_h)$. This is about 160 GPa for $\mu_h$ of 44 to 49 GPa, an enhancement of 2.5 to 2.6, and a thin (111) plate gives 1.9. Interface energy raises these ceilings for small particles.

The numerical output below lists the main values at higher precision.

## Table of computed values

```
Temperature 800 K, kT = 0.06894 eV
Lattice constants: host 0.565 nm, phase 0.586 nm
C11 = 200 GPa, C12 = C44 = 25 GPa
Formation energies: host -0.80 eV, phase -3.20 eV
Substitution energy e_s = -1.65 eV
Misfit strain f = -3.584 %, normal strain 0.896 %
Volume per impurity atom v = 0.05031 nm^3
Modulus M(001) = 218.75 GPa, M(111) = 107.14 GPa
Strain energy density = 0.2809 GPa
Strain energy per impurity w(001) = 0.0882 eV
mu_Gd ceiling, As-rich: relaxed -3.2000, coherent -3.1118 eV
mu_Gd ceiling, Ga-rich: relaxed -2.4000, coherent -2.3118 eV
Dissolution energy: relaxed 0.7500, coherent 0.6618 eV
Enhancement exp(w/kT) = 3.595
Site fraction: relaxed 1.885e-05, coherent 6.775e-05
From explicit sum: 1.885e-05, 6.775e-05
Cation site density = 2.218e+22 cm^-3
Solubility: relaxed 4.18e+17, coherent 1.50e+18 cm^-3
At 700 K: relaxed 8.83e+16, coherent 3.81e+17 cm^-3, ratio 4.316
At 900 K: relaxed 1.40e+18, coherent 4.37e+18 cm^-3, ratio 3.119
Model 2:3 phase: W = 0.10 eV per formula, mu rise 0.0500 eV, summed ratio 2.0653
Morse crystal constants: C11 200.00, C12 25.00, C44 25.00 GPa
Anharmonic w(001), Morse steepness 3: 0.0974 eV, enhancement 4.107
Anharmonic w(001), Morse steepness 4: 0.1008 eV, enhancement 4.315
Anharmonic w(001), Morse steepness 5: 0.1043 eV, enhancement 4.542
(111) layer: harmonic w 0.0432 eV, enhancement 1.871; anharmonic w 0.0473 eV
Excess expansion 2e-06 /K over 500 K: f = -3.680 %, w = 0.0930 eV, enhancement 3.854
10 % elastic softening: w = 0.0794 eV, enhancement 3.163
Coherent interface 0.10 J/m^2 at 1.2 nm: +0.0262 eV, extra factor 1.462
Pair energy 0.10 eV, 12 neighbours: relative change of x about 1.2e-03
Full relaxation cost G = 0.80 J/m^2, h_c = 1.424 nm
h = 3 nm: spreading 0.0639 eV (factor 2.525), thickening 0.0199 eV (factor 1.334)
h = 10 nm: spreading 0.0233 eV (factor 1.403), thickening 0.0018 eV (factor 1.026)
```
